# Leading and trailing Shockley partials in pulled fcc wires: verification in Python

```python
# Result under test: for an fcc wire in tension the best leading Shockley
# partial has Schmid factor 1/(3 sqrt2) for <100> and sqrt2/3 for <110>;
# its best trailing partner has the other value in each case.
# l: wire axis, n: plane normal, b: shift of the +n half crystal,
# m = (l.n)(l.b)/|b|, L: leading, T: trailing, gamma: stacking-fault energy.
# Partial vectors are stored as integers in units of a/6.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


def schmid(l, n, b):
    return float(np.dot(l, unit(n)) * np.dot(l, unit(b)))


# fcc lattice points for a = 1
points = np.array([p for p in itertools.product(range(-4, 5), repeat=3)
                   if sum(p) % 2 == 0]) / 2.0
normals = [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]
family112 = sorted({tuple(s * c for s, c in zip(signs, perm))
                    for perm in itertools.permutations((1, 1, 2))
                    for signs in itertools.product((1, -1), repeat=3)})


def contact_distance(n, b):
    """Shortest atom distance across the plane after the +n half moves."""
    upper = points[points @ np.array(n) > 0.5] + np.array(b) / 6.0
    return np.linalg.norm(upper, axis=1).min()


def is_lattice_vector(v):
    v = np.array(v)
    return bool(np.all(v % 3 == 0) and (v // 3).sum() % 2 == 0 and np.any(v))


systems = []
good_contact, bad_contact = [], []
for n in normals:
    in_plane = [b for b in family112 if np.dot(n, b) == 0]
    assert len(in_plane) == 6
    leaders = []
    for b in in_plane:
        dist = contact_distance(n, b)
        if dist > 0.99 / np.sqrt(2):
            leaders.append(b)
            good_contact.append(dist)
        else:
            bad_contact.append(dist)
    assert len(leaders) == 3
    for lead in leaders:
        trails = [t for t in in_plane
                  if is_lattice_vector(np.add(lead, t))]
        assert len(trails) == 2
        for t in trails:
            assert tuple(-c for c in t) in leaders
            systems.append((n, lead, t))
assert np.allclose(good_contact, 1 / np.sqrt(2))
assert np.allclose(bad_contact, 1 / np.sqrt(3))
assert {s[1] for s in systems if s[0] == (1, 1, 1)} == {
    (1, 1, -2), (1, -2, 1), (-2, 1, 1)}


def best_pair(axis, load_sign=1):
    """Best driven leading partial, then its best driven trailing partner."""
    l = unit(axis)
    rows = [(round(load_sign * schmid(l, n, L), 10),
             round(load_sign * schmid(l, n, T), 10), n, L, T)
            for n, L, T in systems]
    return max(rows)


axes = {"<100>": (0, 0, 1), "<110>": (1, 1, 0)}
pair = {name: best_pair(ax) for name, ax in axes.items()}
small, large = 1 / (3 * np.sqrt(2)), np.sqrt(2) / 3
assert np.allclose(pair["<100>"][:2], (small, large), atol=1e-9)
assert np.allclose(pair["<110>"][:2], (large, small), atol=1e-9)

# All three leading factors on (111), and the unloaded planes for <110>
on111 = {}
for name, ax in axes.items():
    on111[name] = [schmid(unit(ax), (1, 1, 1), b)
                   for b in ((1, 1, -2), (1, -2, 1), (-2, 1, 1))]
assert np.allclose(on111["<100>"], (-large, small, small))
assert np.allclose(on111["<110>"], (large, -small, -small))
idle = sum(abs(np.dot(axes["<110>"], n)) < 1e-12 for n in normals)
assert idle == 2

# Full slip: direct search over <110>{111} against the sum of the partials
family110 = [v for v in itertools.product((-1, 0, 1), repeat=3)
             if np.dot(v, v) == 2]
full = {}
for name, ax in axes.items():
    full[name] = max(schmid(unit(ax), n, v) for n in normals
                     for v in family110 if np.dot(n, v) == 0)
    assert abs(sum(pair[name][:2]) - np.sqrt(3) * full[name]) < 1e-8
    assert abs(full[name] - 1 / np.sqrt(6)) < 1e-12


def side_axes(l):
    e1 = unit(np.cross(l, (0.3, 0.5, 0.8)))
    return e1, np.cross(l, e1)


# Schmid factor from work: load times elongation over measured cut area
for name, ax in axes.items():
    l = unit(ax)
    mL, mT, n, L, T = pair[name]
    e1, e2 = side_axes(l)
    ang = np.linspace(0, 2 * np.pi, 8001)
    rim = np.outer(np.cos(ang), e1) + np.outer(np.sin(ang), e2)
    rim = rim - np.outer(rim @ unit(n) / np.dot(l, unit(n)), l)
    cut_area = np.linalg.norm(np.cross(rim[:-1], rim[1:]).sum(axis=0)) / 2
    for b, m in ((L, mL), (T, mT)):
        stretch = np.dot(l, unit(b)) * np.sign(np.dot(l, n))
        assert abs(np.pi * stretch / cut_area - m) < 1e-5

compression = {name: best_pair(ax, -1) for name, ax in axes.items()}
assert np.allclose(compression["<100>"][:2], (large, small), atol=1e-9)
assert np.allclose(compression["<110>"][:2], (small, large), atol=1e-9)
pull111 = best_pair((1, 1, 1))
assert pull111[0] > pull111[1] > 0

# Calcium wire: rough inputs; fault energy and load are trial values
a = 0.56e-9
C11, C12, C44 = 28e9, 18e9, 16e9
gamma, sigma = 10e-3, 500e6
diameter, surface_energy, temperature = 50e-9, 0.5, 300.0
b_p = a * np.linalg.norm((1, 1, 2)) / 6


def width_ratio(name, stress):
    mL, mT = pair[name][:2]
    return 1 / (1 - (mL - mT) * stress * b_p / (2 * gamma))


def moved_width(name, stress, time):
    """Width after equal-drag motion; length unit K/gamma, force unit gamma."""
    mL, mT = pair[name][:2]

    def speed(t, x):
        repulsion = 1 / (x[0] - x[1])
        return [mL * stress * b_p / gamma - 1 + repulsion,
                mT * stress * b_p / gamma + 1 - repulsion]
    run = solve_ivp(speed, (0, time), [1.0, 0.0], method="LSODA",
                    rtol=1e-10, atol=1e-10)
    assert run.success
    return run.y[0, -1] - run.y[1, -1]


low_stress = 300e6
split_stress = 2 * gamma / ((pair["<110>"][0] - pair["<110>"][1]) * b_p)
assert low_stress < split_stress < sigma
for name, stress in (("<100>", sigma), ("<100>", low_stress),
                     ("<110>", low_stress)):
    assert abs(moved_width(name, stress, 500) /
               width_ratio(name, stress) - 1) < 1e-5
w200, w400 = (moved_width("<110>", sigma, t) for t in (200, 400))
assert w400 > 1.9 * w200 > 100

# Cubic elasticity: strain from a stress tensor in the cube axes
stiff = np.diag([C11] * 3 + [C44] * 3)
for i, j in itertools.permutations(range(3), 2):
    stiff[i, j] = C12
comp = np.linalg.inv(stiff)


def strain(s):
    e = comp @ np.array([s[0, 0], s[1, 1], s[2, 2],
                         s[1, 2], s[0, 2], s[0, 1]])
    return np.array([[e[0], e[5] / 2, e[4] / 2],
                     [e[5] / 2, e[1], e[3] / 2],
                     [e[4] / 2, e[3] / 2, e[2]]])


nn, bb = unit((1, 1, 1)), unit((1, 1, -2))
shear_modulus = 1 / (2 * nn @ strain(np.outer(nn, bb) + np.outer(bb, nn)) @ bb)
assert np.isclose(shear_modulus,
                  3 * C44 * (C11 - C12) / (C11 - C12 + 4 * C44))
axial_strain, strained, tilt_gap = {}, {}, {}
for name, ax in axes.items():
    l = unit(ax)
    mL, mT, n, L, T = pair[name]
    eps = strain(sigma * np.outer(l, l))
    axial_strain[name] = l @ eps @ l
    F = np.eye(3) + eps
    n_new = np.linalg.inv(F).T @ np.array(n)
    strained[name] = [schmid(l, n_new, F @ np.array(v)) for v in (L, T)]
    e1, e2 = side_axes(l)
    tilt = np.radians(5)
    gaps = []
    for az in np.linspace(0, 2 * np.pi, 180, endpoint=False):
        tilted = np.cos(tilt) * l + np.sin(tilt) * (
            np.cos(az) * e1 + np.sin(az) * e2)
        found = best_pair(tilted)
        gaps.append(found[0] - found[1])
    tilt_gap[name] = (min(gaps), max(gaps))
assert np.isclose(sigma / axial_strain["<100>"],
                  (C11 - C12) * (C11 + 2 * C12) / (C11 + C12))
assert strained["<100>"][0] < strained["<100>"][1]
assert strained["<110>"][0] > strained["<110>"][1]
assert tilt_gap["<100>"][1] < 0 < tilt_gap["<110>"][0]

# Capillary stress: extra side area at fixed volume, by finite difference
radius = diameter / 2
capillary = surface_energy / radius
length = 1e-6
volume = np.pi * radius**2 * length
def side_area(x):
    return 2 * np.sqrt(np.pi * volume * x)
h = 1e-4 * length
slope = (side_area(length + h) - side_area(length - h)) / (2 * h)
assert np.isclose(surface_energy * slope / (np.pi * radius**2), capillary)

# Surface half loop in the line-tension estimate
line = shear_modulus * b_p**2 / 2
loop = {}
for name in axes:
    f = pair[name][0] * sigma * b_p - gamma
    r_c, barrier = line / f, np.pi * line**2 / (2 * f)
    peak = minimize_scalar(
        lambda q: -(np.pi * q * r_c * line - np.pi * (q * r_c)**2 * f / 2)
        / barrier, bounds=(0.01, 4), method="bounded")
    assert abs(peak.x - 1) < 1e-3 and abs(-peak.fun - 1) < 1e-6
    loop[name] = (r_c, barrier)

print("Contact distance, allowed leading shift: %.4f a" % good_contact[0])
print("Contact distance, forbidden shift: %.4f a" % bad_contact[0])
for name in axes:
    mL, mT, n, L, T = pair[name]
    print(name, "axis", axes[name], "plane", n)
    print("  leading", L, "trailing", T, "in a/6")
    print("  leading factors on (111): %.4f %.4f %.4f" % tuple(on111[name]))
    print("  tension m_L = %.4f, m_T = %.4f, full slip %.4f"
          % (mL, mT, full[name]))
    print("  compression m_L = %.4f, m_T = %.4f" % compression[name][:2])
print("<110>: planes without shear: %d of 4" % idle)
print("<111> tension m_L = %.4f, m_T = %.4f" % pull111[:2])
print("Ca inputs (rough): a = %.2f nm; C11, C12, C44 = %.0f, %.0f, %.0f GPa"
      % (a * 1e9, C11 / 1e9, C12 / 1e9, C44 / 1e9))
print("Trial fault energy %.0f mJ/m2; load %.0f MPa"
      % (gamma * 1e3, sigma / 1e6))
print("Diameter %.0f nm; surface energy (rough) %.1f J/m2; T = %.0f K"
      % (diameter * 1e9, surface_energy, temperature))
print("Partial Burgers length: %.4f nm" % (b_p * 1e9))
for name in axes:
    mL, mT = pair[name][:2]
    print(name, "resolved stress L, T: %.1f, %.1f MPa"
          % (mL * sigma / 1e6, mT * sigma / 1e6))
    print("  load force per length L, T: %.1f, %.1f mN/m"
          % (mL * sigma * b_p * 1e3, mT * sigma * b_p * 1e3))
    print("  with fault force L, T: %.1f, %.1f mN/m"
          % ((mL * sigma * b_p - gamma) * 1e3,
             (mT * sigma * b_p + gamma) * 1e3))
    print("  load at which a lone leading partial moves: %.0f MPa"
          % (gamma / (mL * b_p) / 1e6))
print("<100> width ratio d/d0 at %.0f MPa: %.3f"
      % (sigma / 1e6, width_ratio("<100>", sigma)))
for name in axes:
    print(name, "width ratio d/d0 at %.0f MPa: %.3f"
          % (low_stress / 1e6, width_ratio(name, low_stress)))
print("<110> at %.0f MPa: width at times 200, 400: %.0f, %.0f d0 (unbounded)"
      % (sigma / 1e6, w200, w400))
for g in (0.5 * gamma, gamma, 2 * gamma):
    print("<110> separation stress for fault energy %.0f mJ/m2: %.0f MPa"
          % (g * 1e3, split_stress * g / gamma / 1e6))
print("Shear modulus on {111}: %.2f GPa" % (shear_modulus / 1e9))
for name in axes:
    print(name, "Young modulus %.1f GPa, axial strain %.2f %%"
          % (sigma / axial_strain[name] / 1e9, 100 * axial_strain[name]))
    print("  strained lattice m_L = %.4f, m_T = %.4f" % tuple(strained[name]))
    print("  m_L - m_T for 5 degree tilt: %.3f to %.3f" % tilt_gap[name])
    print("  half loop: critical radius %.1f nm, barrier %.1f eV"
          % (loop[name][0] * 1e9, loop[name][1] / const.e))
print("<110> best-pair separation stress, worst 5 degree tilt: %.0f MPa"
      % (2 * gamma / (tilt_gap["<110>"][0] * b_p) / 1e6))
print("<110> separation stress, strained Schmid factors only: %.0f MPa"
      % (2 * gamma / ((strained["<110>"][0] - strained["<110>"][1])
                      * b_p) / 1e6))
print("Capillary stress: %.0f MPa" % (capillary / 1e6))
print("Thermal energy kT: %.4f eV" % (const.k * temperature / const.e))
print("all good")
```

It prints:

```
Contact distance, allowed leading shift: 0.7071 a
Contact distance, forbidden shift: 0.5774 a
<100> axis (0, 0, 1) plane (1, 1, 1)
  leading (1, -2, 1) trailing (-1, -1, 2) in a/6
  leading factors on (111): -0.4714 0.2357 0.2357
  tension m_L = 0.2357, m_T = 0.4714, full slip 0.4082
  compression m_L = 0.4714, m_T = 0.2357
<110> axis (1, 1, 0) plane (1, 1, 1)
  leading (1, 1, -2) trailing (2, -1, -1) in a/6
  leading factors on (111): 0.4714 -0.2357 -0.2357
  tension m_L = 0.4714, m_T = 0.2357, full slip 0.4082
  compression m_L = 0.2357, m_T = 0.4714
<110>: planes without shear: 2 of 4
<111> tension m_L = 0.3143, m_T = 0.1571
Ca inputs (rough): a = 0.56 nm; C11, C12, C44 = 28, 18, 16 GPa
Trial fault energy 10 mJ/m2; load 500 MPa
Diameter 50 nm; surface energy (rough) 0.5 J/m2; T = 300 K
Partial Burgers length: 0.2286 nm
<100> resolved stress L, T: 117.9, 235.7 MPa
  load force per length L, T: 26.9, 53.9 mN/m
  with fault force L, T: 16.9, 63.9 mN/m
  load at which a lone leading partial moves: 186 MPa
<110> resolved stress L, T: 235.7, 117.9 MPa
  load force per length L, T: 53.9, 26.9 mN/m
  with fault force L, T: 43.9, 36.9 mN/m
  load at which a lone leading partial moves: 93 MPa
<100> width ratio d/d0 at 500 MPa: 0.426
<100> width ratio d/d0 at 300 MPa: 0.553
<110> width ratio d/d0 at 300 MPa: 5.216
<110> at 500 MPa: width at times 200, 400: 150, 291 d0 (unbounded)
<110> separation stress for fault energy 5 mJ/m2: 186 MPa
<110> separation stress for fault energy 10 mJ/m2: 371 MPa
<110> separation stress for fault energy 20 mJ/m2: 742 MPa
Shear modulus on {111}: 6.49 GPa
<100> Young modulus 13.9 GPa, axial strain 3.59 %
  strained lattice m_L = 0.2374, m_T = 0.4632
  m_L - m_T for 5 degree tilt: -0.209 to -0.191
  half loop: critical radius 10.0 nm, barrier 16.6 eV
<110> Young modulus 26.7 GPa, axial strain 1.87 %
  strained lattice m_L = 0.4763, m_T = 0.2371
  m_L - m_T for 5 degree tilt: 0.173 to 0.247
  half loop: critical radius 3.9 nm, barrier 6.4 eV
<110> best-pair separation stress, worst 5 degree tilt: 507 MPa
<110> separation stress, strained Schmid factors only: 366 MPa
Capillary stress: 20 MPa
Thermal energy kT: 0.0259 eV
all good
```
